# Appendix: Sticking coefficient from an adduct-mediated energy profile

## 1. Reaction scheme, premises and conventions

A gas-phase HfCl₄ molecule meets a hydroxylated hafnium oxide surface. It can be trapped as a molecular adduct on a surface hydroxyl group, and the adduct then either desorbs or exchanges a ligand:

$$
\mathrm{HfCl_4(g)} + \mathrm{Hf{-}OH} \;\rightleftharpoons\; \mathrm{HfCl_4\cdots HO{-}Hf} \;\longrightarrow\; \mathrm{Hf{-}O{-}HfCl_3} + \mathrm{HCl(g)} .
$$

The initial sticking coefficient $\beta_0$ is the probability that a molecule striking the unreacted surface ends in the ligand-exchanged product during that encounter. A molecule that desorbs and returns counts as a new encounter. The premises are:

1. A striking molecule is trapped into the adduct with probability $\alpha$, independent of temperature. Reaction proceeds through the adduct alone.
2. The adduct reaches the surface temperature $T$ before it desorbs or reacts. All hydroxyl sites are equivalent, and adducts do not influence one another.
3. Desorption and reaction are competing first-order processes with rate constants
$$
k_d=\nu_d\,e^{-E_d/kT},\qquad k_r=\nu_r\,e^{-E_r/kT}.
$$
Here $k$ is the Boltzmann constant, and both barriers are measured upward from the adduct minimum, per molecule.
4. The ratio $\nu_d/\nu_r$ and both barriers are independent of temperature.
5. HCl leaves without reacting back, so ligand exchange is irreversible.
6. Trapping has no energy barrier. The desorption barrier $E_d$ therefore equals the depth of the adduct below the separated reactants.

The energy zero is the gas-phase molecule far from an empty Hf–OH site. On this scale the adduct lies at $-E_d$, and the transition state of ligand exchange lies at

$$
E_{TS}=E_r-E_d .
$$

## 2. Fate of one adduct

Let $S(t)$ be the probability that an adduct thermalised at $t=0$ is still present at time $t$. Two first-order losses act on it:

$$
\frac{dS}{dt}=-(k_d+k_r)S,\qquad S(0)=1,
$$

so that

$$
S(t)=e^{-(k_d+k_r)t}.
$$

The probability of reacting between $t$ and $t+dt$ is $k_rS(t)\,dt$. Summing over all times gives the reaction probability of a trapped molecule:

$$
P_r=\int_0^\infty k_r e^{-(k_d+k_r)t}\,dt=\frac{k_r}{k_d+k_r}.
$$

The complementary desorption probability is $P_d=1-P_r=k_d/(k_d+k_r)$.

Trapping and subsequent reaction are successive events, so $\beta_0=\alpha P_r$. Dividing numerator and denominator by $k_r$ gives

$$
\beta_0=\frac{\alpha}{1+\rho},\qquad 
\rho\equiv\frac{k_d}{k_r}=\frac{\nu_d}{\nu_r}\,e^{-(E_d-E_r)/kT}.
$$

The sticking coefficient is therefore

$$
\boxed{\;\beta_0=\frac{\alpha}{1+\dfrac{\nu_d}{\nu_r}\exp\!\left(-\dfrac{E_d-E_r}{kT}\right)}\;}
$$

The prefactors enter through their ratio, so a temperature factor common to both cancels. In the Eyring form, $\nu_i=(kT/h)\,e^{\Delta S_i/k}$, where $h$ is the Planck constant and $\Delta S_i$ is the activation entropy. The ratio is then $\nu_d/\nu_r=e^{(\Delta S_d-\Delta S_r)/k}$, which satisfies premise 4 when the entropy difference is independent of temperature.

## 3. The same result from a surface balance

Let $J$ be the constant number of molecules striking unit area per unit time, and $n$ the number of adducts per unit area. While adducts and products occupy a small fraction of the sites, $\alpha$ keeps its initial value and

$$
\frac{dn}{dt}=\alpha J-(k_d+k_r)n,\qquad n(0)=0.
$$

With the adduct lifetime $\tau=1/(k_d+k_r)$, the solution is

$$
n(t)=\alpha J\tau\left(1-e^{-t/\tau}\right).
$$

For $t\gg\tau$ the reaction rate per unit area tends to $k_rn=\alpha Jk_r\tau=\beta_0J$, in agreement with Section 2.

The solution also supplies a check on the small-occupation premise. For a site density $N$, the adduct fraction obeys $n/N\le\alpha J\tau/N$. Because $k_rn\le\beta_0J$, the reacted fraction at time $t$ is at most $\beta_0Jt/N$.

## 4. Apparent activation energy

The apparent activation energy is defined by the local Arrhenius slope,

$$
E_{app}\equiv-\frac{d\ln\beta_0}{d(1/kT)} .
$$

Write $b=1/kT$. Then $\ln\beta_0=\ln\alpha-\ln(1+\rho)$, and premise 4 gives $d\rho/db=-(E_d-E_r)\rho$. Hence

$$
\frac{d\ln\beta_0}{db}=-\frac{1}{1+\rho}\frac{d\rho}{db}=(E_d-E_r)\frac{\rho}{1+\rho}.
$$

Since $\rho/(1+\rho)=P_d$,

$$
\boxed{\;E_{app}=(E_r-E_d)\,P_d=E_{TS}\,P_d\;}
$$

**Desorption-dominated limit.** For $\rho\gg1$, $P_d\to1$ and

$$
\beta_0\simeq\alpha\,\frac{\nu_r}{\nu_d}\,\exp\!\left(-\frac{E_r-E_d}{kT}\right),\qquad E_{app}\to E_r-E_d=E_{TS}.
$$

The ratio of this limiting expression to the full $\beta_0$ is $(\alpha/\rho)(1+\rho)/\alpha=1+1/\rho$.

**Reaction-dominated limit.** For $\rho\ll1$, $P_d\to0$. Then $\beta_0\to\alpha$ and $E_{app}\to0$: trapping sets the sticking coefficient.

**Sign.** Since $P_d>0$, $E_{app}$ has the sign of $E_{TS}$ at every finite temperature. It is negative when the transition state lies below the gas-phase reactants. Converting the derivative to temperature gives

$$
\frac{d\ln\beta_0}{dT}=\frac{E_{app}}{kT^2},
$$

so in that case the sticking coefficient falls as the surface is heated.

**How desorption can dominate over a higher barrier.** When $E_d>E_r$, the energy factor in $\rho$ is smaller than one. The condition $\rho>1$ then requires

$$
\frac{\nu_d}{\nu_r}>\exp\!\left(\frac{E_d-E_r}{kT}\right)>1 .
$$

The larger desorption prefactor must outweigh the larger desorption barrier. If $E_d>E_r$ and $\nu_d>\nu_r$, setting $\rho=1$ gives the crossover temperature

$$
T_\times=\frac{E_d-E_r}{k\ln(\nu_d/\nu_r)},\qquad \beta_0(T_\times)=\frac{\alpha}{2}.
$$

Because $d\ln\rho/dT=(E_d-E_r)/kT^2>0$, desorption is the faster process above $T_\times$ and reaction is the faster one below it.

## 5. Numerical illustration: HfCl₄ on Hf–OH

The following values define a model of the HfCl₄/Hf–OH encounter. All energies, prefactors, the trapping probability and the site density are assumed, so the results belong to the model.

- Assumed barriers: $E_d=$ 0.90 eV and $E_r=$ 0.75 eV.
- Assumed prefactors, constant in temperature: $\nu_d=$ 10¹⁵ s⁻¹ and $\nu_r=$ 10¹² s⁻¹.
- Assumed trapping probability: $\alpha=$ 0.8.
- Assumed hydroxyl site density: $N=$ 5 nm⁻².

The transition state lies at $E_{TS}=$ −0.150 eV, below the separated reactants. The prefactor ratio is 1000, and the crossover temperature is $T_\times=$ 252 K. The two surface temperatures chosen, 500 K and 600 K, both lie above it.

| Quantity | 500 K | 600 K |
|---|---:|---:|
| $k_d$ (s⁻¹) | 8.48 × 10⁵ | 2.76 × 10⁷ |
| $k_r$ (s⁻¹) | 2.76 × 10⁴ | 5.02 × 10⁵ |
| $\rho=k_d/k_r$ | 30.8 | 55.0 |
| $\tau$ (ns) | 1140 | 35.6 |
| $\beta_0$ | 0.0252 | 0.0143 |
| $E_{app}$ (eV) | −0.145 | −0.147 |

At 600 K, for example, the boxed formula reads

$\beta_0=$ 0.8 / (1 + 55.0) = 0.0143.

The desorption-dominated expression exceeds this value by the factor $1+1/\rho=$ 1.018.

Between the two temperatures, the slope of $\ln\beta_0$ against $1/kT$ gives an apparent activation energy of −0.146 eV. This lies between the two local values in the table.

The small-occupation premise can be checked for a partial pressure $p=$ 1 Pa. For an ideal gas at the surface temperature, the Hertz–Knudsen relation gives $J=p/\sqrt{2\pi mkT}$, with molecular mass $m=$ 320.29 amu. The fluxes are 6.58 × 10²¹ m⁻² s⁻¹ at 500 K and 6.01 × 10²¹ m⁻² s⁻¹ at 600 K. The bounds $\alpha J\tau/N$ on the adduct fraction are 0.00120 and 3.43 × 10⁻⁵, respectively. After ten adduct lifetimes, the bounds on the reacted fraction are 3.79 × 10⁻⁴ and 6.12 × 10⁻⁶. All four are below one hundredth, so the surface is still nearly unreacted when the adduct population has become steady.

Heating the model surface from 500 K to 600 K thus lowers the initial sticking coefficient from 0.0252 to 0.0143, although both elementary rate constants increase. Desorption gains more than ligand exchange because its barrier is higher.